# The Most Probable Tilt of a Stiff Upright Adsorbate: a numerical check

```python
"""
Result under test: a rigid adsorbate with tilt energy U = k theta^2/2 has the
polar-angle density P(theta) ~ sin(theta) exp(-theta^2/(2 t)), t = kB T/k.
Its maximum solves theta tan(theta) = t, so it lies near sqrt(t) for t << 1,
although U is least at theta = 0.
Symbols: theta = tilt from the surface normal (rad), k = tilt stiffness
(eV/rad^2), T = temperature (K), t = kB T/k (rad^2).
The neglected quantum, anharmonic, anisotropic and crowding effects are
estimated for single examples; crowding depends strongly on the assumed
contact diameter.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtr

kB_eV = const.k / const.e
stiffness = 1.0          # eV/rad^2, round model value
temperature = 550.0      # K
kT = kB_eV * temperature
t = kT / stiffness
deg = np.degrees
rng = np.random.default_rng(12345)


def log_density(theta, tt=t):
    return np.log(np.sin(theta)) - theta**2 / (2 * tt)


def find_mode(log_function, upper=1.5):
    result = minimize_scalar(lambda a: -log_function(a),
                             bounds=(1e-6, upper), method="bounded",
                             options={"xatol": 1e-10})
    return result.x


def root_mode(tt):
    return brentq(lambda a: a * np.sin(a) - tt * np.cos(a),
                  1e-9, np.pi / 2, xtol=1e-15, rtol=1e-14)


def integral(function, low=0.0, high=np.pi):
    # break points keep the narrow thermal peak resolved
    points = [p for p in (0.2, 0.5, 1.0) if low < p < high]
    return quad(function, low, high, points=points or None, limit=200)[0]


def weight(theta):
    return np.sin(theta) * np.exp(-theta**2 / (2 * t))


norm = integral(weight)


def population(low, high):
    return integral(weight, low, high) / norm


# Momentum integral of a symmetric top: must be proportional to sin(theta)
p = np.linspace(-12, 12, 601)
p_phi, p_twist = np.meshgrid(p, p, indexing="ij")


def momentum_integral(theta, inertia=1.0, axial_inertia=0.5):
    kinetic = ((p_phi - p_twist * np.cos(theta))**2
               / (2 * inertia * np.sin(theta)**2)
               + p_twist**2 / (2 * axial_inertia))
    return np.exp(-kinetic).sum()


for angle in (0.3, 0.6, 1.2):
    ratio = momentum_integral(angle) / momentum_integral(0.9)
    assert abs(ratio - np.sin(angle) / np.sin(0.9)) < 1e-8

# Isotropic random directions, weighted by the Boltzmann factor alone
vectors = rng.normal(size=(2_000_000, 3))
tilt = np.arctan2(np.hypot(vectors[:, 0], vectors[:, 1]), vectors[:, 2])
boltzmann = np.exp(-tilt**2 / (2 * t))
edges = np.linspace(0, 0.8, 9)
binned = np.histogram(tilt, edges, weights=boltzmann)[0]
binned_sq = np.histogram(tilt, edges, weights=boltzmann**2)[0]
fraction = binned / boltzmann.sum()
error = np.sqrt(binned_sq) / boltzmann.sum()
expected = np.array([population(a, b) for a, b in zip(edges[:-1], edges[1:])])
assert np.all(np.abs(fraction - expected) < 5 * error)
per_solid_angle = fraction / (np.cos(edges[:-1]) - np.cos(edges[1:]))
assert np.all(np.diff(per_solid_angle) < 0)   # upright is densest per area
assert np.argmax(fraction) > 0                # but not per unit tilt

# Mode: direct maximization against the stationary equation and the bounds
for tt in (0.01, 0.05, 0.2, 0.8):
    mode = find_mode(lambda a: log_density(a, tt))
    assert abs(mode - root_mode(tt)) < 1e-6
    assert np.sqrt(tt * (1 - tt / 2)) < mode < np.sqrt(tt)
    grid = np.linspace(1e-4, np.pi - 1e-4, 20001)
    slopes = np.diff(log_density(grid, tt))
    assert np.count_nonzero(np.diff(np.sign(slopes))) == 1   # one maximum
small = 0.01
second = (root_mode(small) / np.sqrt(small) - 1 + small / 6) / small**2
assert abs(second - 11 / 360) < 1e-3

mode_exact = find_mode(log_density)
mode_simple = np.sqrt(t)
mode_corrected = mode_simple * (1 - t / 6)
assert abs(mode_corrected / mode_exact - 1) < t**2

# Moments from quadrature against the flat, small-angle results
mean_tilt = integral(lambda a: a * weight(a)) / norm
rms_tilt = np.sqrt(integral(lambda a: a**2 * weight(a)) / norm)
assert abs(mean_tilt / np.sqrt(np.pi * t / 2) - 1) < t
assert abs(rms_tilt / np.sqrt(2 * t) - 1) < t
mean_energy = stiffness * rms_tilt**2 / 2
mode_energy = stiffness * mode_exact**2 / 2

# Quantum motion: rough geometry of a tert-butyl group pivoting at nitrogen
bond_NC, bond_CC = 0.145, 0.153               # nm
mass_C, mass_CH3 = 12.0, 15.0                 # u
lever = bond_NC + bond_CC / 3                 # tetrahedral: cosine is 1/3
radius = bond_CC * np.sqrt(8) / 3
inertia = (mass_C * bond_NC**2 + 3 * mass_CH3 * lever**2
           + 3 * mass_CH3 * radius**2 / 2)    # u nm^2
inertia_SI = inertia * const.atomic_mass * 1e-18
omega = np.sqrt(stiffness * const.e / inertia_SI)
quantum = const.hbar * omega / const.e        # eV


def quantum_factor(x):
    return (x / 2) / np.tanh(x / 2)


# Thermal density of a diagonalized oscillator (hbar = m = omega = 1, kT = 1)
q = np.linspace(-9, 9, 601)
dq = q[1] - q[0]
levels, states = eigh_tridiagonal(1 / dq**2 + q**2 / 2,
                                  -np.ones(q.size - 1) / (2 * dq**2))
occupation = np.exp(-(levels - levels[0]))
density_q = (states**2) @ occupation / occupation.sum() / dq
variance = quantum_factor(1.0)
gaussian = np.exp(-q**2 / (2 * variance)) / np.sqrt(2 * np.pi * variance)
assert np.max(np.abs(density_q - gaussian)) < 1e-3   # grid error of order dq^2
assert abs((density_q * q**2).sum() * dq - variance) < 1e-3
quantum_shift = np.sqrt(quantum_factor(quantum / kT)) - 1

# Another potential with the same curvature at upright
mode_cosine = find_mode(lambda a: np.log(np.sin(a)) - (1 - np.cos(a)) / t)

# Different stiffness along two surface axes
phi = np.linspace(0, 2 * np.pi, 360, endpoint=False)
spread = 0.2


def log_anisotropic(theta):
    relative_k = 1 + spread * np.cos(2 * phi)
    return (np.log(np.sin(theta))
            + np.log(np.exp(-relative_k * theta**2 / (2 * t)).mean()))


mode_anisotropic = find_mode(log_anisotropic)

# Crowding: six independently swaying neighbours, contact along centre lines
contact_diameter = 0.60                       # nm, rough group diameter
directions = np.arange(6) * np.pi / 3


def free_chance(theta, gap):
    sway = lever * np.sin(theta) * np.cos(phi[:, None] - directions)
    return ndtr((gap - sway) / (lever * np.sqrt(t))).prod(axis=1).mean()


def crowded_mode(gap):
    return find_mode(lambda a: log_density(a) + np.log(free_chance(a, gap)))


def crowded_mean(gap):
    angles = np.linspace(0, 1.5, 1501)
    w = weight(angles) * np.array([free_chance(a, gap) for a in angles])
    return (angles * w).sum() / w.sum()


assert abs(crowded_mode(2.0) - mode_exact) < 1e-6    # wide spacing: no effect
spacings = (0.70, 0.90)                       # nm
tight_gap = spacings[0] - contact_diameter
table = np.linspace(0, np.pi, 20001)
cumulative = np.cumsum(weight(table))
cumulative /= cumulative[-1]
samples = 200_000
theta_s = np.interp(rng.random((samples, 7)), cumulative, table)
phi_s = rng.random((samples, 7)) * 2 * np.pi
own = lever * np.sin(theta_s[:, :1]) * np.cos(phi_s[:, :1] - directions)
other = lever * np.sin(theta_s[:, 1:]) * np.cos(phi_s[:, 1:] - directions)
allowed = np.all(own - other < tight_gap, axis=1)
sampled_mean = theta_s[allowed, 0].mean()
# 2 %: the estimate takes the neighbour's sway as Gaussian, true to order t
assert abs(sampled_mean / crowded_mean(tight_gap) - 1) < 0.02
assert crowded_mode(tight_gap) < mode_exact

print(f"tilt stiffness k = {stiffness:.2f} eV/rad^2")
print(f"temperature T = {temperature:.0f} K")
print(f"thermal energy kB T = {kT:.5f} eV")
print(f"ratio t = kB T/k = {t:.5f} rad^2")
print(f"simple mode sqrt(t) = {mode_simple:.4f} rad = {deg(mode_simple):.2f} deg")
print(f"exact mode = {mode_exact:.4f} rad = {deg(mode_exact):.2f} deg")
print(f"mode with t/6 correction = {mode_corrected:.4f} rad")
print(f"lower bound on mode = {np.sqrt(t * (1 - t / 2)):.4f} rad")
print(f"simple mode too large by {100 * (mode_simple / mode_exact - 1):.2f} %")
print(f"mean tilt = {deg(mean_tilt):.2f} deg")
print(f"rms tilt = {deg(rms_tilt):.2f} deg")
print(f"energy at the mode = {mode_energy:.4f} eV")
print(f"mean tilt energy = {mean_energy:.4f} eV")
print(f"Boltzmann factor at the mode = {np.exp(-mode_energy / kT):.3f}")
for low in (0, 12, 30):
    share = population(np.radians(low), np.radians(low + 1))
    print(f"population of belt {low}-{low + 1} deg = {100 * share:.3f} %")
for other_T in (300.0, 700.0):
    other_t = kB_eV * other_T / stiffness
    print(f"T = {other_T:.0f} K: sqrt(t) = {deg(np.sqrt(other_t)):.2f} deg, "
          f"exact mode = {deg(root_mode(other_t)):.2f} deg")
print(f"N-C and C-C lengths = {bond_NC:.3f}, {bond_CC:.3f} nm")
print(f"masses of C and CH3 = {mass_C:.0f}, {mass_CH3:.0f} u")
print(f"height of methyl carbons above pivot = {lever:.3f} nm")
print(f"distance of methyl carbons from axis = {radius:.3f} nm")
print(f"moment of inertia = {inertia:.2f} u nm^2")
print(f"tilt quantum = {1000 * quantum:.2f} meV")
print(f"tilt quantum / kB T = {quantum / kT:.4f}")
print(f"quantum shift of mode = {100 * quantum_shift:+.3f} %")
print(f"mode for k(1-cos theta) = {deg(mode_cosine):.2f} deg")
print(f"stiffness spread along two axes = +/- {100 * spread:.0f} %")
print(f"mode with that spread = {deg(mode_anisotropic):.2f} deg "
      f"({100 * (mode_anisotropic / mode_exact - 1):+.1f} %)")
print(f"contact diameter of group = {contact_diameter:.2f} nm")
for spacing in spacings:
    coverage = 2 / (np.sqrt(3) * spacing**2)
    crowded = crowded_mode(spacing - contact_diameter)
    print(f"spacing {spacing:.2f} nm, coverage {coverage:.2f} per nm^2: "
          f"mode {deg(crowded):.2f} deg "
          f"({100 * (crowded / mode_exact - 1):+.1f} %)")
print(f"crowded mean tilt at {spacings[0]:.2f} nm: estimate "
      f"{deg(crowded_mean(tight_gap)):.2f} deg, "
      f"sampled {deg(sampled_mean):.2f} deg")
print(f"sampled clusters with central group contact-free = {100 * allowed.mean():.1f} %")
print("tests ok")
```

It prints:

```
tilt stiffness k = 1.00 eV/rad^2
temperature T = 550 K
thermal energy kB T = 0.04740 eV
ratio t = kB T/k = 0.04740 rad^2
simple mode sqrt(t) = 0.2177 rad = 12.47 deg
exact mode = 0.2160 rad = 12.38 deg
mode with t/6 correction = 0.2160 rad
lower bound on mode = 0.2151 rad
simple mode too large by 0.79 %
mean tilt = 15.51 deg
rms tilt = 17.50 deg
energy at the mode = 0.0233 eV
mean tilt energy = 0.0466 eV
Boltzmann factor at the mode = 0.611
population of belt 0-1 deg = 0.326 %
population of belt 12-13 deg = 4.898 %
population of belt 30-31 deg = 0.956 %
T = 300 K: sqrt(t) = 9.21 deg, exact mode = 9.17 deg
T = 700 K: sqrt(t) = 14.07 deg, exact mode = 13.93 deg
N-C and C-C lengths = 0.145, 0.153 nm
masses of C and CH3 = 12, 15 u
height of methyl carbons above pivot = 0.196 nm
distance of methyl carbons from axis = 0.144 nm
moment of inertia = 2.45 u nm^2
tilt quantum = 4.13 meV
tilt quantum / kB T = 0.0872
quantum shift of mode = +0.032 %
mode for k(1-cos theta) = 12.42 deg
stiffness spread along two axes = +/- 20 %
mode with that spread = 12.44 deg (+0.5 %)
contact diameter of group = 0.60 nm
spacing 0.70 nm, coverage 2.36 per nm^2: mode 11.19 deg (-9.6 %)
spacing 0.90 nm, coverage 1.43 per nm^2: mode 12.38 deg (-0.0 %)
crowded mean tilt at 0.70 nm: estimate 13.71 deg, sampled 13.66 deg
sampled clusters with central group contact-free = 77.5 %
tests ok
```
